# Permittivity from the size dependence of charged-defect energies: a program that tests the result

```python
# Result under test: for a defect of charge q in cubic cells of edge L with a
# uniform neutralizing background and zero average potential,
#   E(L) = E_inf - K q^2 alpha/(2 eps L) + A3/L^3,
# so the slope S against 1/L gives eps = K q^2 alpha/(2|S|).
# K = e^2/(4 pi eps0) in eV angstrom, alpha = cubic Madelung constant,
# eps = macroscopic relative permittivity, sigma = Gaussian width of the defect
# charge, lam = length below which the host screens incompletely.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import erfc

K = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
q = 2
given_slope = -8.17        # eV angstrom, data of the exercise
slope_rounding = 0.005     # eV angstrom, half a unit of the last digit
eps_model = 10.0           # permittivity put into the model defect
sigma = 1.0                # angstrom
lattice = 4.2              # angstrom, rough value for MgO


def integer_grid(m):
    n = np.arange(-m, m + 1)
    return np.meshgrid(n, n, n, indexing="ij")


def ewald_potential(r, eta):
    """Zero-average potential of unit charges on a unit cubic lattice.
    At r = 0 the charge's own 1/r is left out."""
    r = np.asarray(r, float)
    x, y, z = integer_grid(5)
    d = np.sqrt((x - r[0])**2 + (y - r[1])**2 + (z - r[2])**2).ravel()
    at_site = np.allclose(r, 0)
    if at_site:
        d = d[d > 1e-12]
    total = np.sum(erfc(eta * d) / d) - np.pi / eta**2
    if at_site:
        total -= 2 * eta / np.sqrt(np.pi)
    x, y, z = integer_grid(8)
    g2 = (4 * np.pi**2 * (x**2 + y**2 + z**2)).ravel()
    phase = (2 * np.pi * (x * r[0] + y * r[1] + z * r[2])).ravel()
    keep = g2 > 0
    g2, phase = g2[keep], phase[keep]
    return total + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))
                          * np.cos(phase))


# Madelung constant: Ewald sum against a direct sum over neutral cells
alpha = -ewald_potential([0, 0, 0], 2.0)
assert abs(alpha + ewald_potential([0, 0, 0], 2.6)) < 1e-9
N = 40
x, y, z = integer_grid(N)
dist = np.sqrt(x**2 + y**2 + z**2).ravel()
dist = dist[dist > 0]
face = dblquad(lambda v, u: 1 / np.sqrt(u*u + v*v + 0.25), 0, 0.5, 0, 0.5)[0]
unit_cube_integral = 1.5 * 4 * face      # integral of 1/r over a unit cube
direct = np.sum(1 / dist) - unit_cube_integral * (2 * N + 1)**2
mean_potential = 2 * np.pi / 3 * 0.25    # from the cell's second moment
alpha_direct = -(direct - mean_potential)
assert abs(alpha_direct - alpha) < 5e-4  # finite cube of cells

# Quadratic term of the image potential near the defect, two directions
for direction in ([1, 0, 0], [1, 1, 1]):
    r_vec = 0.05 * np.array(direction) / np.linalg.norm(direction)
    rest = ewald_potential(r_vec, 2.0) - 1 / 0.05 + alpha
    assert abs(rest / (2 * np.pi * 0.05**2 / 3) - 1) < 0.02  # r^4 remainder

beta = -ewald_potential([0.5, 0.5, 0.5], 2.0)


def inverse_eps(k2, lam):
    return 1/eps_model + (1 - 1/eps_model) * k2 * lam**2 / (1 + k2 * lam**2)


def cell_results(L, lam):
    """Energy (eV) and far-point potential (V) from reciprocal-space sums."""
    m = int(6.5 * L / (2 * np.pi * sigma)) + 1
    x, y, z = integer_grid(m)
    g2 = ((2 * np.pi / L)**2 * (x**2 + y**2 + z**2)).ravel()
    sign = (1 - 2 * ((x + y + z) % 2)).ravel()
    keep = g2 > 0
    g2, sign = g2[keep], sign[keep]
    kernel = 4 * np.pi * K / L**3 * inverse_eps(g2, lam) / g2
    energy = 0.5 * q**2 * np.sum(kernel * np.exp(-g2 * sigma**2))
    far = q * np.sum(kernel * np.exp(-g2 * sigma**2 / 2) * sign)
    return energy, far


def isolated_energy(lam):
    f = lambda k: np.exp(-(k * sigma)**2) * inverse_eps(k * k, lam)
    return K * q**2 / np.pi * quad(f, 0, 12 / sigma, epsabs=1e-12)[0]


def two_term_fit(L, E):
    return np.linalg.solve(np.column_stack([L**0, 1 / L, 1 / L**3]), E)


def eps_from_slope(S):
    return K * q**2 * alpha / (2 * abs(S))


eps_answer = eps_from_slope(given_slope)
eps_error = eps_answer * slope_rounding / abs(given_slope)
assert abs(eps_answer - 10) < 0.05
S_model = -K * q**2 * alpha / (2 * eps_model)

print(f"Coulomb constant K = {K:.4f} eV angstrom")
print(f"Madelung constant, Ewald sum = {alpha:.6f}")
print(f"Madelung constant, direct cell sum = {alpha_direct:.5f}")
print(f"Far-point constant beta = {beta:.4f}")
print(f"Defect charge q = {q} e")
print(f"Given slope = {given_slope:.2f} eV angstrom")
print(f"Slope for permittivity 1 = {-K*q**2*alpha/2:.2f} eV angstrom")
print(f"Recovered relative permittivity = {eps_answer:.3f}")
print(f"Its uncertainty from slope rounding = {eps_error:.3f}")
print(f"Model: permittivity {eps_model:.1f}, sigma {sigma:.1f} angstrom, "
      f"lattice parameter {lattice:.1f} angstrom")
print(f"Model limiting slope = {S_model:.3f} eV angstrom")

L = lattice * np.array([4.0, 5.0, 6.0])
L_big = lattice * np.array([8.0, 9.0, 10.0])
saved = {}
for lam in (0.5, 1.0):
    E_iso = isolated_energy(lam)
    res = np.array([cell_results(length, lam) for length in L])
    dE = res[:, 0] - E_iso
    A3 = 2*np.pi*K*q**2 * (sigma**2/eps_model - (1 - 1/eps_model)*lam**2)
    assert np.max(np.abs(dE - S_model / L - A3 / L**3)) < 1e-4
    line = np.polyfit(1 / L, dE, 1)
    both = two_term_fit(L, dE)
    assert abs(eps_from_slope(both[1]) / eps_model - 1) < 2e-3
    assert abs(both[0]) < 1e-3           # recovers the isolated energy
    dE_big = np.array([cell_results(a, lam)[0] for a in L_big]) - E_iso
    line_big = np.polyfit(1 / L_big, dE_big, 1)
    error_small = abs(eps_from_slope(line[0]) - eps_model)
    error_big = abs(eps_from_slope(line_big[0]) - eps_model)
    assert error_big < 0.5 * error_small
    # alignment to the far point changes the slope itself
    aligned = two_term_fit(L, dE - q * res[:, 1])
    S_aligned = -K * q**2 / eps_model * (alpha / 2 - beta)
    assert abs(aligned[1] / S_aligned - 1) < 5e-3
    saved[lam] = (dE, line, aligned[1])
    print(f"Screening length lam = {lam:.1f} angstrom:")
    print(f"  isolated energy = {E_iso:.4f} eV")
    for length, e in zip(L, dE):
        print(f"  L = {length:.1f} angstrom: E - E_inf = {e:.4f} eV, "
              f"1/L part {S_model/length:.4f} eV")
    print(f"  A3 = {A3:.1f} eV angstrom^3")
    print(f"  A3/L^3 at L = {L[0]:.1f} angstrom = {A3/L[0]**3:.4f} eV")
    print(f"  straight-line slope = {line[0]:.3f} eV angstrom")
    print(f"  straight-line permittivity = {eps_from_slope(line[0]):.2f}")
    print(f"  straight-line intercept error = {line[1]:.4f} eV")
    print(f"  two-term slope = {both[1]:.3f} eV angstrom")
    print(f"  two-term permittivity = {eps_from_slope(both[1]):.3f}")
    print(f"  straight-line permittivity, L = {L_big[0]:.1f} to "
          f"{L_big[-1]:.1f} angstrom = {eps_from_slope(line_big[0]):.2f}")

dE, line, S_al = saved[0.5]
print(f"Slope after far-point alignment = {S_al:.3f} eV angstrom")
print(f"Permittivity misread from it = {eps_from_slope(S_al):.1f}")

# Sizes of neglected effects, from rough or chosen inputs
bulk_modulus_GPa = 160.0      # rough value for MgO
relaxation_volume = 10.0      # angstrom^3, chosen
B = bulk_modulus_GPa * 1e9 * 1e-30 / const.e      # eV per angstrom^3
# Cost relative to a relaxed cell. Relative to an infinite crystal, shear
# stiffness reduces the term to about 0.36 to 0.5 of this.
elastic = B * relaxation_volume**2 / (2 * L**3)
line_elastic = np.polyfit(1 / L, dE + elastic, 1)
eps_electronic = 3.0          # rough value for MgO
temperature_coefficient = 1e-4  # per kelvin, rough
room_temperature = 300.0      # K
print(f"Bulk modulus (rough) = {bulk_modulus_GPa:.0f} GPa")
print(f"Relaxation volume (chosen) = {relaxation_volume:.0f} angstrom^3")
print(f"Elastic energy relative to a relaxed cell at L = {L[0]:.1f} angstrom = "
      f"{elastic[0]:.4f} eV")
print(f"Straight-line permittivity with this overestimate of the elastic term, lam 0.5 angstrom = "
      f"{eps_from_slope(line_elastic[0]):.2f}")
print(f"Electronic permittivity (rough) = {eps_electronic:.0f}")
print(f"Slope with clamped ions = "
      f"{-K*q**2*alpha/(2*eps_electronic):.1f} eV angstrom")
print(f"Relative temperature coefficient of permittivity at room temperature (rough) = "
      f"{temperature_coefficient:.0e} per K")
print(f"Upper bound on permittivity change from 0 to {room_temperature:.0f} K (rough) = "
      f"{eps_answer*temperature_coefficient*room_temperature:.1f}")
print("all tests passed")
```

It prints:

```
Coulomb constant K = 14.3996 eV angstrom
Madelung constant, Ewald sum = 2.837297
Madelung constant, direct cell sum = 2.83730
Far-point constant beta = 0.8019
Defect charge q = 2 e
Given slope = -8.17 eV angstrom
Slope for permittivity 1 = -81.71 eV angstrom
Recovered relative permittivity = 10.001
Its uncertainty from slope rounding = 0.006
Model: permittivity 10.0, sigma 1.0 angstrom, lattice parameter 4.2 angstrom
Model limiting slope = -8.171 eV angstrom
Screening length lam = 0.5 angstrom:
  isolated energy = 3.0089 eV
  L = 16.8 angstrom: E - E_inf = -0.4959 eV, 1/L part -0.4864 eV
  L = 21.0 angstrom: E - E_inf = -0.3940 eV, 1/L part -0.3891 eV
  L = 25.2 angstrom: E - E_inf = -0.3271 eV, 1/L part -0.3243 eV
  A3 = -45.2 eV angstrom^3
  A3/L^3 at L = 16.8 angstrom = -0.0095 eV
  straight-line slope = -8.514 eV angstrom
  straight-line permittivity = 9.60
  straight-line intercept error = 0.0110 eV
  two-term slope = -8.171 eV angstrom
  two-term permittivity = 10.000
  straight-line permittivity, L = 33.6 to 42.0 angstrom = 9.88
Screening length lam = 1.0 angstrom:
  isolated energy = 5.1656 eV
  L = 16.8 angstrom: E - E_inf = -0.5474 eV, 1/L part -0.4864 eV
  L = 21.0 angstrom: E - E_inf = -0.4204 eV, 1/L part -0.3891 eV
  L = 25.2 angstrom: E - E_inf = -0.3423 eV, 1/L part -0.3243 eV
  A3 = -289.5 eV angstrom^3
  A3/L^3 at L = 16.8 angstrom = -0.0611 eV
  straight-line slope = -10.363 eV angstrom
  straight-line permittivity = 7.88
  straight-line intercept error = 0.0705 eV
  two-term slope = -8.171 eV angstrom
  two-term permittivity = 10.000
  straight-line permittivity, L = 33.6 to 42.0 angstrom = 9.29
Slope after far-point alignment = -3.552 eV angstrom
Permittivity misread from it = 23.0
Bulk modulus (rough) = 160 GPa
Relaxation volume (chosen) = 10 angstrom^3
Elastic energy relative to a relaxed cell at L = 16.8 angstrom = 0.0105 eV
Straight-line permittivity with this overestimate of the elastic term, lam 0.5 angstrom = 10.04
Electronic permittivity (rough) = 3
Slope with clamped ions = -27.2 eV angstrom
Relative temperature coefficient of permittivity at room temperature (rough) = 1e-04 per K
Upper bound on permittivity change from 0 to 300 K (rough) = 0.3
all tests passed
```
